Subthreshold swing and stability of a negative-capacitance gate stack

**Question**

The gate stack of an n-channel silicon transistor consists, from the gate contact down, of a ferroelectric, an oxide and the semiconductor in series. Their differential capacitances per area at the working point below threshold are

C_ox = 2 µF/cm², C_F = −1.6 µF/cm², C_s = 0.5 µF/cm².

The temperature is 300 K, so kT/q = 25.852 mV. Until a part says otherwise, the polarization is uniform, the layers do not leak, there are no traps, and all charges follow the gate quasi-statically.

(a) The drain current is carried by electrons thermally emitted over a source barrier U = U₀ − qψ, where ψ is the surface potential of the silicon. Find the change of ψ that raises the current tenfold.

(b) Derive the subthreshold swing S = dV_g/d(log₁₀ I) of the stack and evaluate it.

(c) Find the voltage change across each layer for one decade of current. Compare S with its value when the ferroelectric is removed and C_ox and C_s are held fixed.

(d) Is the uniform state stable at fixed gate voltage? For which values of |C_F| is the stack both stable and below the thermal limit?

(e) What happens as the transistor turns on and C_s grows? Take first a linear ferroelectric, then a Landau ferroelectric with remanent polarization P_r = 10 µC/cm² and coercive field E_c = 1.5 MV/cm.

(f) Thin metal plates now cover both faces of the ferroelectric, and the inner plate floats. Test the uniform state against a lateral polarization pattern, with gradient coefficient g = 5×10⁻¹⁰ m³/F.

(g) Estimate the main corrections to the swing for a silicon band bending of 0.8 V, and judge how far the ideal number applies to a real hafnia device.

**Model answers**

**(a) The thermal factor**

Measure energy E from the source Fermi level, and let V_d be the drain voltage. With the Fermi function f, the net current is

I = K ∫_U^∞ [f(E) − f(E + qV_d)] dE,

where K does not depend on ψ. This is the current of one transverse mode. If the confinement energies do not change with the gate voltage, every other mode has a barrier higher by a fixed amount, which changes only the prefactor of the result below. Part (g) estimates the error of this assumption. Below threshold U ≫ kT, so f(E) ≈ exp(−E/kT) throughout the integral. Then

I = K kT [1 − exp(−qV_d/kT)] exp(−U/kT).

Inserting U = U₀ − qψ gives I ∝ exp(qψ/kT) at fixed V_d. Therefore

d(ln I)/dψ = q/kT,

and, since log₁₀ I = ln I/ln 10,

dψ/d(log₁₀ I) = (kT/q) ln 10 = 25.852 mV × 2.3026 = 59.53 mV.

This is the thermal limit of a gate that moves ψ one for one.

**(b) The swing of the stack**

Let Q be the charge per area on the gate; the silicon carries −Q. Measured from flat band, the gate voltage is

V_g = V_F + V_ox + ψ.

Without leakage or trapped charge, the same dQ passes through every layer:

dQ = C_F dV_F = C_ox dV_ox = C_s dψ.

Hence dV_F = (C_s/C_F) dψ and dV_ox = (C_s/C_ox) dψ. Adding the three voltage changes gives the body factor

m = dV_g/dψ = 1 + C_s (1/C_ox + 1/C_F).

By the chain rule,

S = (dV_g/dψ) · dψ/d(log₁₀ I) = m (kT/q) ln 10.

The two insulators combine to

1/C_ins = 1/2 − 1/1.6 = 0.5 − 0.625 = −0.125 cm²/µF,

so C_ins = −8 µF/cm². Then

m = 1 + 0.5 × (−0.125) = 0.9375,

S = 0.9375 × 59.53 = 55.81 mV per decade,

or about 56 mV per decade. The current still obeys the thermal law of part (a). The gain comes from the electrostatics: ψ moves by 1/m ≈ 1.07 times the gate voltage step.

**(c) The voltage budget**

For one decade, ψ rises by 59.53 mV. The other two changes follow from equal charge:

ΔV_ox = (0.5/2) × 59.53 = 14.88 mV,

ΔV_F = (0.5/(−1.6)) × 59.53 = −18.60 mV.

Their sum is 59.53 + 14.88 − 18.60 = 55.81 mV, as required. The ferroelectric voltage falls as its charge rises, and this more than pays for the oxide drop.

Without the ferroelectric,

m = 1 + 0.5/2 = 1.25, S = 1.25 × 59.53 = 74.41 mV per decade.

The ferroelectric thus lowers the swing by 18.60 mV per decade, although the result lies only 3.72 mV below the thermal limit. Most of its effect cancels the oxide.

**(d) Uniform stability**

A linear layer stores ∫V dQ = Q²/(2C), and the voltage source supplies the work V_g Q. The function to be minimized at fixed V_g is therefore

G(Q) = ½Q² (1/C_F + 1/C_ox + 1/C_s) − V_g Q.

Its curvature is

G″ = −0.625 + 0.5 + 2 = 1.875 cm²/µF > 0.

The uniform state is stable against a uniform change of charge. The total capacitance is 1/1.875 = 0.533 µF/cm², positive although one layer is negative.

For a general negative C_F, stability requires 1/|C_F| < 1/C_ox + 1/C_s, and a swing below the thermal limit (m < 1) requires 1/|C_F| > 1/C_ox. Inverting both conditions gives

C_ox C_s/(C_ox + C_s) < |C_F| < C_ox,

which is 0.4 < |C_F| < 2 µF/cm² here. The two edges are instructive. Comparing the formulas shows that m = C_s G″. At |C_F| = C_ox the insulators cancel and m = 1. As |C_F| falls towards 0.4 µF/cm² at fixed C_s, m and S tend to zero together with the curvature, so a very steep swing lies close to instability.

**(e) Turn-on**

Mobile electrons add to the charge response of the silicon, so C_s rises. For a linear ferroelectric,

G″ = 1/C_s − 1/8 (in cm²/µF, with C_s in µF/cm²),

which vanishes at C_s = 8 µF/cm². Beyond this point the uniform state is unstable. A stable subthreshold region does not guarantee a stable on state.

For the Landau ferroelectric, write the field as

E = −|a|P (1 − P²/P_r²).

Its extrema lie at P = ±P_r/√3, where |E| = 2|a|P_r/(3√3). Setting this equal to E_c gives

|a| = (3√3/2) E_c/P_r = 0.390 MV cm/µC = 3.90×10¹¹ cm/F.

If the film has no background permittivity beyond that of vacuum, the charge is Q = P + ε₀E. Since ε₀|a| ≈ 0.03, the second term is then only about 3% of P and is dropped here; part (g) returns to this assumption. With P ≈ Q and thickness t, V_F = tE, and at small charge C_F = −1/(|a|t). For the Landau ferroelectric, take −1.6 µF/cm² as this small-charge value; part (g) gives the slightly different value at the working point. This choice fixes the thickness:

t = 1/(3.90×10¹¹ × 1.6×10⁻⁶) cm ≈ 16 nm.

Differentiating V_F with respect to Q gives the local capacitance

1/C_F(Q) = −0.625 (1 − 3Q²/P_r²) cm²/µF.

The cubic term weakens the negative capacitance and delays the instability. With Maxwell–Boltzmann statistics for the silicon charge, the numerical curve V_g(Q) first turns back at Q = 1.20 µC/cm². There 1/C_F = −0.598 cm²/µF, the insulators together give −0.098 cm²/µF, and C_s must reach about 10.2 µF/cm². The curve turns forward again before Q = P_r/√15 = 2.6 µC/cm², where 1/C_F has shrunk to −0.5 cm²/µF and just cancels the oxide. Between the two turning points the state is unstable, and their gate voltages differ by 21 mV. Keeping the small term ε₀E, with the thickness readjusted so that C_F is still −1.6 µF/cm² at small charge, would reduce this to about 15 mV. The effect is large because the two insulators nearly cancel. The gap between the turning points is the quasi-static hysteresis of the classical model. With a background permittivity ε_b, so that Q = P + ε_b ε₀E, and the same readjustment of the thickness, this hysteresis falls to about 10 mV at ε_b = 2 and vanishes near ε_b = 5.

It should not be expected in the real silicon. At the first turning point the classical electron density at the surface is about 7×10¹⁹ cm⁻³, above the effective density of states of 2.8×10¹⁹ cm⁻³, so the electrons are degenerate. Fermi–Dirac statistics make C_s grow more slowly with charge, and for the Landau ferroelectric with the present values the curve then just fails to turn back: m falls to about 0.04 but stays positive. With the linear ferroelectric, C_s still passes 8 µF/cm².

Quantum confinement limits C_s as well. Two silicon valleys of mass 0.19 m_e, with the electrons on average 1 nm from the surface, give an inversion capacitance of roughly 7.4 µF/cm². This is slightly below the 8 µF/cm² at which the stack with a linear ferroelectric becomes unstable. The estimate is not an upper bound, because the electrons move closer to the surface as the charge grows and higher subbands fill. With the self-consistent potential and the higher subbands included, C_s passes 8 µF/cm² near Q ≈ 2 µC/cm², so confinement delays the instability of the linear stack but does not remove it. For the Landau ferroelectric, m then stays above about 0.4.

**(f) Lateral patterns**

Let the film have width w and free side edges. Add to the uniform state the small pattern

δP = p cos(πx/w), 0 < x < w.

Its average is zero, so no net charge passes to the other layers and their energy does not change. The metal plates compensate the bound charge locally, so there is no stray field outside them. What remains is the energy of the film itself, with density −½|a|P² + ½g(dP/dx)² at small P. Since cos² and sin² both average to ½, the energy change per area is

ΔG = (t p²/4) [g(π/w)² − |a|].

It is negative, and the pattern grows, when

w > π√(g/|a|).

With |a| = 3.90×10⁹ m/F, this threshold is 1.13 nm. The lowest eigenvalue of a discretized energy, which also includes the series layers, changes sign at the same width. For w = 20 nm that eigenvalue is −0.623 cm²/µF, while the uniform curvature remains +1.875 cm²/µF. The uniform state is then a saddle: the series capacitors restrain the mean charge but not a pattern with zero mean.

A continuum theory is rough at 1 nm, so the threshold is a scale, not a precise width. Without the inner plate, stray fields oppose the pattern and the threshold must be calculated anew.

**(g) Corrections and the real device**

*Silicon charge.* For acceptor density N and permittivity ε, the potential φ in the depleted silicon obeys φ″ = (qN/ε)[1 − exp(−qφ/kT)]. Multiplying by φ′ and integrating from the neutral bulk gives

½φ′² = (qN/ε)[φ − kT/q + (kT/q) exp(−qφ/kT)].

At φ = ψ = 0.8 V the exponential is negligible. With Q = εφ′ at the surface,

Q² = 2qεN(ψ − kT/q), C_s = dQ/dψ = Q/[2(ψ − kT/q)].

Thus Q = 2 × 0.774 × 0.5 = 0.774 µC/cm², and N = Q C_s/(qε) = 2.3×10¹⁸ cm⁻³.

*Cubic term.* Part (e) took −1.6 µF/cm² as the small-charge value of C_F. At the present charge 3Q²/P_r² = 0.018, so the working-point value is −1.629 µF/cm² and S is 56.1 mV per decade. If −1.6 µF/cm² is the working-point value itself, as in part (b), this correction is already included.

*Current prefactor.* In a long channel the current is diffusive and proportional to the electron charge per area. The electrons sit within a depth of about (kT/q)/φ′, so this charge varies as exp(qψ/kT)/√(ψ − kT/q). Its logarithmic slope is

(q/kT) [1 − (kT/q)/(2(ψ − kT/q))] = 0.983 q/kT.

This alone raises S to about 56.8 mV per decade. Numerical integration with both corrections gives 57.1 mV per decade for classical electrons.

*Quantum confinement.* The surface field φ′ = Q/ε ≈ 0.75 MV/cm holds the electrons in a narrow well. For a triangular well and m = 0.916 m_e, the lowest level lies

E₁ = 2.338 (ħ²/2m)^(1/3) (qφ′)^(2/3) ≈ 0.14 eV

above the band edge at the surface. This energy adds to the barrier and grows with ψ. Since φ′ ∝ √(ψ − kT/q),

dE₁/dψ = E₁/[3(ψ − kT/q)] ≈ 0.06 q.

The logarithmic slope is therefore about 0.94 q/kT, which replaces the classical 0.983 q/kT. With higher levels and the self-consistent potential included, it is 0.93 q/kT. Then S is about 60.0 mV per decade, or 60.3 with the cubic term, slightly above the thermal limit. The ferroelectric still helps: without it, the same calculation gives about 80 mV per decade.

*Traps.* Interface traps of density 10¹² cm⁻² eV⁻¹ that follow the gate add 0.160 µF/cm² in parallel with C_s. Since C_ins is negative, they lower the ideal swing:

m = 1 − 0.660/8 = 0.9175, S = 54.6 mV per decade.

With a positive C_ins the same traps would raise it.

*Temperature.* At 358 K, with all capacitances held fixed, S is 66.6 mV per decade. The temperature dependence of the ferroelectric is left out.

*The real case.* The chosen P_r and E_c are rough values for hafnia films, with P_r on the low side. The Landau law of part (e) also leaves out the background permittivity ε_b, which is large in hafnia. It adds ε_b ε₀/t in parallel, so the 16 nm film would have a small-charge C_F of −1.05 µF/cm² at ε_b = 10 and −0.22 µF/cm² at ε_b = 25, outside the window of part (d), and a positive C_F above ε_b ≈ 29. The thickness of 16 nm holds only for ε_b near 1. The doping is high, and a lightly doped thin body would have a smaller C_s and hence, with these insulators, an ideal swing closer to the thermal limit. The oxide corresponds to 1.73 nm of SiO₂ at 2.2 MV/cm, well below a rough breakdown field of 10 MV/cm. The estimated tunnelling probability, 5×10⁻⁹ per attempt, is not zero, and net leakage onto a floating inner plate would break the equal-charge condition of part (b).

The most serious assumption is uniform polarization. By part (f), a film of ordinary width between metal plates would not keep it, and real hafnia films are polycrystalline and switch by domains. If such a film responds to small signals as a positive capacitor, then m > 1.25 at the same C_ox and C_s, and the swing exceeds 74.4 mV per decade. The value of 56 mV per decade is therefore the result of an ideal model, with a maintained uniform state and no quantum confinement. It is not a prediction for any hafnia gate with these layer thicknesses.

Computed values

```
Oxide capacitance: 2 uF/cm2
Ferroelectric capacitance: -1.6 uF/cm2
Semiconductor capacitance: 0.5 uF/cm2
Temperature: 300 K
Thermal voltage: 25.852 mV
Thermal swing limit: 59.53 mV/decade
Combined insulator capacitance: -8 uF/cm2
Body factor: 0.9375
Ideal swing, formula: 55.81 mV/decade
Ideal swing, circuit and current: 55.81 mV/decade
Swing without ferroelectric: 74.41 mV/decade
Surface-potential step per decade: 59.53 mV
Oxide step per decade: 14.88 mV
Ferroelectric step per decade: -18.60 mV
Total inverse capacitance: 1.875 cm2/uF
Total capacitance: 0.5333 uF/cm2
Lower limit of |Cf|, uniform stability: 0.4 uF/cm2
Upper limit of |Cf|, below thermal swing: 2 uF/cm2
Chosen remanent polarization: 10 uC/cm2
Chosen coercive field: 1.5 MV/cm
Ferroelectric thickness: 16.04 nm
Chosen silicon band bending: 0.8 V
Rough intrinsic density: 1.0e+10 cm^-3
Silicon doping: 2.332e+18 cm^-3
Band bending at classical threshold: 0.996 V
Silicon charge at example point: 0.774 uC/cm2
Local ferroelectric capacitance: -1.629 uF/cm2
Swing with Landau cubic term only: 56.14 mV/decade
Swing with current prefactor only: 56.79 mV/decade
Swing with both corrections: 57.13 mV/decade
Trap capacitance at 1e12 /(cm2 eV): 0.160 uF/cm2
Ideal swing with these traps: 54.61 mV/decade
Swing at 358 K, fixed capacitances: 66.60 mV/decade
Cs at linear turn-on instability: 8.00 uF/cm2
Cs at Landau turn-on fold: 10.18 uF/cm2
Charge at start of fold: 1.20 uC/cm2
Classical hysteresis width: 21.4 mV
Rough quantum inversion limit: 7.4 uF/cm2
Chosen gradient coefficient: 5.0e-10 m^3/F
Domain threshold width, eigenvalues: 1.13 nm
Domain threshold width, formula: 1.13 nm
Lowest curvature at 20 nm width: -0.623 cm2/uF
Equivalent SiO2 thickness: 1.73 nm
SiO2 field: 2.24 MV/cm
SiO2 tunnelling probability, 3.1 eV, 0.4 me: 5.2e-09
Majority degeneracy correction / kT: 3.1 %
```
